# Uniform Polarization Charge in a Graded AlGaN Layer, Compared with Linear Grading

## Question

An AlGaN layer occupies $0\le z\le d$ on metal-polar GaN, with $z$ pointing along the growth direction. Its aluminium fraction runs from $x_0$ at the bottom to $x_1\ne x_0$ at the top. The $z$ component of the polarization at zero macroscopic field, spontaneous plus piezoelectric, is

$$P(x)=P_0+ax+bx^2,$$

where $a$ and $b$ are constants, not both zero. It depends on the local composition alone, which assumes that the layer is coherently strained to the GaN lattice. The dielectric response to a field is described separately by the permittivity $\varepsilon$, so the displacement is $\varepsilon E+P$. Use

$$u=\frac zd,\quad \Delta x=x_1-x_0,\quad \Delta P=P(x_1)-P(x_0),\quad s(x)=\frac{dP}{dx},$$

with $s_0=s(x_0)$ and $s_1=s(x_1)$.

**(a)** Suppose that $s$ does not change sign between $x_0$ and $x_1$, although it may vanish at one end. Find the continuous profile $x(u)$ that makes the bound volume charge uniform.

**(b)** What happens if $s$ does change sign inside the range?

**(c)** Find the bound charge for linear grading between the same end compositions. Express its ratio to the uniform charge through $\delta=(s_1-s_0)/(s_1+s_0)$.

**(d)** Where do the two composition profiles differ most, and by how much?

**(e)** All mobile carriers are removed, the field is zero at $z=0$, and $\varepsilon$ is constant. Compare the fields and the voltages $V=\int_0^d E\,dz$ of the two gradings.

**(f)** Evaluate the results for $a=-6$ and $b=-5$ µC/cm², $x_0=0$, $x_1=0.30$, $d=100$ nm and $\varepsilon=9.7\,\varepsilon_0$. These material values are rough and rounded.

**(g)** The layer is undoped and is now allowed to hold electrons. How closely does their density follow the bound charge, and which neglected effects matter in a real device?

## Model answers

### (a) The profile

The bound volume charge is $\rho=-dP/dz$. If it is uniform, $P$ is a linear function of depth, and its end values fix that function:

$$P(x(u))=P(x_0)+\Delta P\,u,\qquad \rho=-\frac{\Delta P}{d}.$$

Because $s$ keeps one sign, $P$ is strictly monotone between the end compositions. Each intermediate value of $P$ therefore belongs to one composition in the range, and the profile is unique.

To invert the quadratic, square its slope $s=a+2bx$:

$$s(x)^2=a^2+4b(ax+bx^2)=a^2+4b\,[P(x)-P_0].$$

Subtracting the same relation at $x_0$ removes $P_0$:

$$s(x(u))^2=s_0^2+4b\,[P(x(u))-P(x_0)]=s_0^2+4b\,\Delta P\,u.$$

The squared slope is thus linear in depth. At $u=1$ it equals $s_1^2$. The root must carry the common sign of the slope, $\sigma=\operatorname{sign}(s_0+s_1)$, so

$$s(x(u))=\sigma\sqrt{s_0^2+4b\,\Delta P\,u}.$$

For $b\ne0$, the definition of $s$ gives $x-x_0=(s-s_0)/(2b)$. Multiply numerator and denominator by $s+s_0$:

$$x-x_0=\frac{s^2-s_0^2}{2b(s+s_0)}=\frac{4b\,\Delta P\,u}{2b(s+s_0)}=\frac{2\Delta P\,u}{s_0+s}.$$

Hence

$$\boxed{x(u)=x_0+\frac{2\Delta P\,u}{s_0+\sigma\sqrt{s_0^2+4b\,\Delta P\,u}}}$$

This form no longer contains a division by $b$. For $b=0$ we have $\Delta P=a\Delta x$ and $s_0=a$, and it reduces to $x=x_0+\Delta x\,u$, as it should.

The gradient shows what the profile does physically. Differentiating $P(x(z))$ by the chain rule gives

$$\frac{dx}{dz}=\frac{\Delta P}{d\,s(x)}.$$

The composition must change quickly where polarization responds weakly to composition, and slowly where it responds strongly.

If $s_0=0$, then $\Delta P=b\,\Delta x^2$, and the boxed formula becomes $x=x_0+\Delta x\sqrt u$, with $x_0$ as its limit at $u=0$. The charge remains uniform for $u>0$, but the composition gradient diverges at the bottom. A real layer can then approach the profile there only down to the finest composition step that growth allows.

### (b) A turning point inside the range

Let $x_t$ be the composition at which $s=0$, now lying strictly between $x_0$ and $x_1$. A continuous profile joining the ends must pass through $x_t$ at some interior depth. There $P$ takes its extreme value, which differs from both end values. But uniform charge requires $P$ to be linear in depth, and a linear function cannot have an interior value beyond both of its end values. No continuous profile with uniform charge exists.

The boxed formula need not announce this failure. When $\sigma$ has the sign of $s_0$, it starts correctly and misses the top composition; when $\sigma$ has the opposite sign, it gives $0/0$ at $u=0$ and misses the bottom composition instead. Take $P-P_0=x-x^2$ in arbitrary units, with $x_0=0$ and $x_1=0.8$. Then $s_0=1$, $s_1=-0.6$ and $\Delta P=0.16$. At $u=1$ the formula gives

$$x=\frac{2(0.16)}{1+\sqrt{1-0.64}}=\frac{0.32}{1.6}=0.2,$$

instead of 0.8. The two compositions lie symmetrically about $x_t=0.5$ and have the same polarization. An abrupt step from 0.2 to 0.8 would therefore carry no polarization sheet charge in this model, which is why the word "continuous" is needed in the statement.

From here on, $s$ is again taken not to change sign.

### (c) Linear grading

For $x=x_0+\Delta x\,u$ the composition gradient is $\Delta x/d$, so

$$\rho_{\rm lin}(u)=-\frac{\Delta x}{d}\,s(x)=-\frac{\Delta x}{d}\,(s_0+2b\,\Delta x\,u).$$

To compare this with the uniform charge, expand $\Delta P$ about $x_0$:

$$\Delta P=s_0\Delta x+b\,\Delta x^2=\bar s\,\Delta x,\qquad \bar s=s_0+b\,\Delta x.$$

Since $s_1=s_0+2b\,\Delta x$, the quantity $\bar s$ is the mean of the two end slopes, and

$$\delta=\frac{s_1-s_0}{s_1+s_0}=\frac{2b\,\Delta x}{2\bar s}=\frac{b\,\Delta x}{\bar s}.$$

Substituting $s_0=\bar s-b\,\Delta x$ gives

$$\boxed{\frac{\rho_{\rm lin}}{\rho}=\frac{\bar s-b\,\Delta x+2b\,\Delta x\,u}{\bar s}=1-\delta+2\delta u}$$

The ratio runs from $1-\delta$ to $1+\delta$ and averages to one. Both gradings hold the same integrated volume charge, because that charge is $-\Delta P$ whatever the path between the end compositions. Sheet charges at the outer faces also depend on the end compositions alone, so they too are the same for both. What the grading changes is the distribution of charge in depth.

Since $s_0$ and $s_1$ do not have opposite signs, $|\delta|\le1$. In the limiting case $s_0=0$, $\delta=1$, and linear grading gives a charge that rises from zero at the bottom to twice the mean at the top.

### (d) Largest composition difference

Let $D(u)=x_{\rm uni}(u)-x_{\rm lin}(u)$, which vanishes at both ends. Its derivative is

$$\frac{dD}{du}=\frac{\Delta P}{s(x_{\rm uni})}-\Delta x.$$

This is zero when $s(x_{\rm uni})=\Delta P/\Delta x=\bar s$. For $b\ne0$ the slope is linear in $x$, so this happens at one composition, the midpoint $x_m=(x_0+x_1)/2$. The depth at which the uniform-charge profile reaches $x_m$ follows from the linearity of $P$ in $u$:

$$u_*=\frac{P(x_m)-P(x_0)}{\Delta P}=\frac{s_0\Delta x/2+b\,\Delta x^2/4}{\bar s\,\Delta x}.$$

With $s_0=\bar s-b\,\Delta x$, the numerator is $\Delta x\,(\bar s/2-b\,\Delta x/4)$. Therefore

$$u_*=\frac12-\frac{\delta}{4},\qquad D(u_*)=\frac{\Delta x}{2}-\Delta x\,u_*=\frac{\delta\,\Delta x}{4}.$$

As $D$ vanishes at both ends and has one stationary point, this is its largest magnitude. A relative charge variation of $\pm\delta$ is thus removed by a composition correction of at most $\delta/4$ of the total composition change.

### (e) The depleted layer

With no mobile charge, $d(\varepsilon E)/dz=\rho$. Integrating from the field-free bottom gives $E=-[P(x(u))-P(x_0)]/\varepsilon$ for either profile:

$$E_{\rm uni}=-\frac{(s_0\Delta x+b\,\Delta x^2)\,u}{\varepsilon},\qquad E_{\rm lin}=-\frac{s_0\Delta x\,u+b\,\Delta x^2u^2}{\varepsilon}.$$

The terms in $s_0$ cancel in the difference:

$$E_{\rm lin}-E_{\rm uni}=\frac{b\,\Delta x^2}{\varepsilon}\,u(1-u).$$

It vanishes at both ends and is largest in magnitude at mid-depth, where it equals $b\,\Delta x^2/(4\varepsilon)$. The top field $-\Delta P/\varepsilon$ is common to both gradings. Since $\int_0^1u(1-u)\,du=1/6$,

$$V_{\rm lin}-V_{\rm uni}=\frac{b\,\Delta x^2d}{6\varepsilon},\qquad V_{\rm uni}=-\frac{\Delta P\,d}{2\varepsilon}.$$

Their ratio, with $\Delta P=\bar s\,\Delta x$, is

$$\frac{V_{\rm lin}-V_{\rm uni}}{V_{\rm uni}}=-\frac{b\,\Delta x}{3\bar s}=-\frac{\delta}{3}.$$

For positive $\rho$ and $\delta$, linear grading puts more of its charge near the top. The field then builds up later on the way from the bottom, and the voltage is smaller although the top field is unchanged.

### (f) Numbers

The end slopes are $s_0=-6$ µC/cm² and $s_1=-6+2(-5)(0.30)=-9$ µC/cm². They have the same sign, so the profile exists. The polarization change is

$$\Delta P=-6(0.30)-5(0.30)^2=-2.25\ \text{µC/cm}^2.$$

Dividing by the thickness, $10^{-5}$ cm, gives $\rho=+0.225$ C/cm³, or $1.40\times10^{18}$ elementary charges per cm³. The charge is positive because the $z$ component $P$ decreases towards the top. It attracts electrons.

The nonuniformity parameter is $\delta=(-9+6)/(-9-6)=0.20$. Linear grading therefore gives $1.12\times10^{18}$ cm⁻³ at the bottom and $1.69\times10^{18}$ cm⁻³ at the top, a ratio of 1.5.

At mid-depth the uniform-charge composition is

$$x=\frac{2(-2.25)(0.5)}{-6-\sqrt{36+4(-5)(-2.25)(0.5)}}=\frac{2.25}{6+\sqrt{58.5}}=0.165,$$

against 0.150 for linear grading. At 25 and 75 nm the required compositions are 0.087 and 0.235, against 0.075 and 0.225. The largest difference is $0.20(0.30)/4=0.015$, at $u_*=0.45$, or 45 nm.

When the layer is fully depleted, the top field is 2.62 MV/cm for both gradings. The uniform charge gives $V=\tfrac12(2.62\ \text{MV/cm})(10^{-5}\ \text{cm})=13.1$ V. Linear grading gives 12.2 V, lower by 0.87 V. This is the fraction $\delta/3$, or 6.7%, of the uniform-grading voltage. The two fields differ by at most 0.13 MV/cm.

### (g) Mobile electrons and real devices

In the undoped graded layer, Poisson's equation can be written

$$en=\rho-\frac{d(\varepsilon E)}{dz}.$$

The electron density equals $\rho/e$ to the extent that the last term is small. This is expected inside the layer, at distances from its bottom and from the edge of any surface depletion region that are large compared with the screening length. For nondegenerate electrons that length is $\sqrt{\varepsilon k_BT/(e^2n)}$, about 3 nm here at 300 K. The electrons are in fact mildly degenerate ($n/N_c\approx0.6$, with $N_c$ the effective density of states for a mass of 0.20 electron masses), which lengthens it to about 3.5 nm. One remainder does not decay with distance. Where the layer is nearly neutral, the potential follows the conduction-band offset $\Delta E_c(x(z))$, so $E\approx-e^{-1}\,d\Delta E_c/dz$ and $en-\rho\approx e^{-1}\,d(\varepsilon\,d\Delta E_c/dz)/dz$. With the offset used below this is about $-0.3\%$ of $\rho$ for the uniform-charge profile. It grows where the profile is strongly curved: for $s_0=0$ and the same $\Delta P$ it is about $-4\%$ at 20 nm.

A numerical solution of Poisson's equation with Fermi–Dirac statistics puts this to the test. It uses an effective mass of 0.20 electron masses, relative permittivity $10-2x$ and a conduction-band offset $1.2x+0.7x^2$ eV. The conduction-band edge at the top surface is held 1 eV above the Fermi level. Below the graded layer lie 200 nm of GaN with $10^{16}$ cm⁻³ donors and zero field at their lower end.

For the uniform-charge profile the electron density is $1.397\times10^{18}$ cm⁻³ at 20 nm and $1.400\times10^{18}$ cm⁻³ at 50 nm, within 0.6% of $\rho/e$. For linear grading it is 1.238 and $1.409\times10^{18}$ cm⁻³. Part (c) predicts $0.88\rho/e$ and $\rho/e$, or 1.236 and $1.404\times10^{18}$ cm⁻³. The electrons thus reproduce the local bound charge, including its slope. With the uniform profile, raising the temperature to 500 K or the mass to 0.30 changes the density at 50 nm by less than 0.2%, the polarization coefficients being held fixed.

Near the surface the correspondence fails. Treating the outer region as empty, with uniform charge and a potential drop $V_s$, gives the depletion width

$$w=\sqrt{\frac{2\varepsilon V_s}{\rho}}\approx27\ \text{nm}$$

for $V_s=1$ V and $\varepsilon=9.4\,\varepsilon_0$, the value at the top. In the numerical solution the density falls to half of $\rho/e$ at 26 nm below the surface. The electron sheet density, after subtracting the buffer donors, is consequently $1.05\times10^{13}$ cm⁻², about three quarters of the integrated bound charge of $1.40\times10^{13}$ cm⁻². For linear grading it is $1.02\times10^{13}$ cm⁻². The lower value agrees in direction with the depletion estimate: the removed sheet charge $\rho w=\sqrt{2\varepsilon V_s\rho}$ increases with the charge density near the surface, which is higher for linear grading. In size the estimate is rough. For the uniform profile it gives $3.8\times10^{12}$ cm⁻² against a numerical deficit of about $3.5\times10^{12}$ cm⁻², mainly because it omits the field set up by the graded band edge.

A layer of this kind can serve as the channel of a polarization-doped transistor. Of the assumptions made here, coherent strain is a vulnerable one. A rough estimate of the piezoelectric part is twice the in-plane strain at the top, $0.024\times0.30$, times an effective coefficient of 70 µC/cm². This gives about 1.0 of the 2.25 µC/cm², so relaxing 10% of the strain would lower the total charge by about 4.5%. An error of 0.01 in the top composition changes it by 4%. The two profiles themselves differ by at most 0.015, so a composition error of that size which varies with depth in the same way as their difference could undo the shaping.

The curvature $b$ must be known as well. If its true value were half the design value, with $a$ unchanged, the slopes would be $-6$ and $-7.5$ µC/cm². The charge in the designed profile is proportional to the true slope divided by the design slope, so its top-to-bottom ratio would be $(7.5/9)/(6/6)=0.83$. Linear grading would give $7.5/6=1.25$. The designed profile would then be slightly the flatter of the two, but no longer uniform. The order depends on what is held fixed. If $a+b$, the value at $x=1$, is kept instead, then $a=-8.5$ µC/cm² and the true slopes are $-8.5$ and $-10$ µC/cm². The ratios become $(10/9)/(8.5/6)=0.78$ for the designed profile and $10/8.5=1.18$ for linear grading, which is then the flatter one. If $b$ were zero, linear grading would be the uniform one.

Full depletion produces fields at which breakdown must be considered. With the local permittivity at the top, the field is 2.70 MV/cm, while a rough critical field for thick, lightly doped GaN is 3 MV/cm. That value understates the avalanche limit here: the field falls to zero within 100 nm, and with typical GaN ionisation rates the ionisation integral at this peak field is only about 0.05 or less. The wider gap of the AlGaN at the top should raise the critical field, but field crowding at gate edges, which the one-dimensional model omits, raises the actual field. Tunnelling through the surface barrier is not negligible either. Its characteristic energy $E_{00}=(e\hbar/2)\sqrt{n/(m\varepsilon)}$, with $m$ the effective mass, is 16 meV, compared with $k_BT=26$ meV at 300 K, so near zero bias thermally assisted tunnelling through this barrier should outweigh emission over its top. At full depletion a 1 eV barrier is only about 4 nm thick at the Fermi level. Direct field emission from a metal gate then dominates, of order $10^2$ A/cm² in a WKB estimate, so in this one-dimensional model gate leakage sets in well before avalanche. The electron calculation also leaves out quantum confinement, alloy disorder and traps, and it says nothing about mobility. Most of the values behind these comparisons are listed in the numerical output.

## Values computed for the example and the checks

```
INPUTS (rough typical material values)
a, b = -6.0, -5.0 uC/cm2
x0, x1 = 0.00, 0.30; thickness = 100 nm
relative permittivity at x0, x1 = 10.00, 9.40
mean-composition permittivity = 9.70
band offset at x1 = 0.423 eV
surface barrier = 1.0 eV
GaN buffer: 200 nm, donors 1.0e+16 cm^-3
BOUND CHARGE
slopes s0, s1 = -6.00, -9.00 uC/cm2
polarization change dP = -2.250 uC/cm2
integrated charge/e = 1.404e+13 cm^-2
uniform charge = 0.2250 C/cm3
uniform charge/e = 1.404e+18 cm^-3
linear charge/e, bottom = 1.123e+18 cm^-3
linear charge/e, top = 1.685e+18 cm^-3
delta = 0.200; top/bottom linear charge = 1.500
PROFILES: depth (nm), x uniform-charge, x linear
0, 0.0000, 0.0000
25, 0.0874, 0.0750
50, 0.1649, 0.1500
75, 0.2352, 0.2250
100, 0.3000, 0.3000
largest x difference = 0.0150 at 45.0 nm
FULLY DEPLETED LAYER, constant permittivity
top field, both = 2.620 MV/cm
largest field difference = 0.131 MV/cm
voltage, uniform = 13.10 V; linear = 12.23 V
voltage difference linear-uniform = -0.873 V
ELECTRONS FROM POISSON SOLUTION (cm^-3)
uniform, 300 K, at 20 and 50 nm: 1.397e+18, 1.400e+18
linear, 300 K, at 20 and 50 nm: 1.238e+18, 1.409e+18
uniform, 500 K, at 50 nm: 1.398e+18
uniform, mass 0.30 not 0.20, at 50 nm: 1.400e+18
electron sheet, uniform = 1.050e+13 cm^-2
electron sheet, linear = 1.022e+13 cm^-2
half-density edge below surface, uniform = 26.0 nm
SIZES OF NEGLECTED EFFECTS
degeneracy n/Nc at 300 K = 0.63
tunnelling energy E00 = 16.0 meV
thermal energy at 300 K = 25.9 meV
rough critical field = 3.0 MV/cm
top field with local permittivity = 2.703 MV/cm
rough piezoelectric part of dP = -1.01 uC/cm2
10% strain relaxation lowers dP by 4.5 %
0.01 error in x1 changes dP by 4.0 %
if true b is half: top/bottom charge, designed = 0.833
if true b is half: top/bottom charge, linear = 1.250
```
